# How a Buried Charge Sheet Narrows a Schottky Depletion Layer

## The problem

A metal contact at $x=0$ touches an n-type oxide that fills $x>0$. The oxide has relative permittivity 25 and contains $N=10^{19}\ \mathrm{cm^{-3}}$ ionized donors. Its conduction band bends upward by 0.8 eV between the neutral interior and the contact, so a layer near the metal is depleted of electrons. Now $S=10^{13}$ positive elementary charges per square centimetre are added in a plane at depth $d=5$ nm, with the total bending unchanged. How wide is the depleted layer before and after?

Let $e>0$ be the elementary charge and $\varepsilon=25\,\varepsilon_0$. In nanometres,

$$
N=0.01\ \mathrm{nm^{-3}},\qquad S=0.1\ \mathrm{nm^{-2}},\qquad \frac{e}{\varepsilon}=0.7238\ \mathrm{V\,nm}.
$$

The bending $\psi(x)$ is the upward shift of the band edge divided by $e$. It is zero in the interior and $V=0.8$ V at the contact.

## A tempting solution

Without the sheet, the standard depletion formula gives

$$
W_0=\sqrt{\frac{2\varepsilon V}{eN}}
=\sqrt{\frac{2\times0.8}{0.7238\times0.01}}\ \mathrm{nm}=14.87\ \mathrm{nm}.
$$

The layer then holds $NW_0$ positive charges per unit area, balanced by negative charge on the metal. The bending has not changed, so it seems that the layer still needs the same positive charge. The sheet supplies part of it and the donors need supply only the rest:

$$
NW+S=NW_0
\quad\Longrightarrow\quad
W=W_0-\frac{S}{N}=14.87-10=4.87\ \mathrm{nm}.
$$

This answer contradicts itself, because the sheet at 5 nm would lie outside the layer whose charge it is supposed to supply.

## Where it fails

The fault is the step from equal bending to equal charge. Bending depends on where the charge sits as well as on how much there is. To see how, let $\rho(x)$ be the net positive charge density divided by $e$. The electrostatic potential is $-\psi$, up to a constant, so Poisson's equation reads

$$
\psi''(x)=\frac{e}{\varepsilon}\rho(x).
$$

Multiply by $x$ and integrate from the contact to a point $L$ in the neutral interior, where $\psi=\psi'=0$. Integration by parts gives

$$
\frac{e}{\varepsilon}\int_0^L x\rho\,dx
=\big[x\psi'\big]_0^L-\int_0^L\psi'\,dx
=0-\big[\psi(L)-\psi(0)\big]=V. \tag{1}
$$

Each charge counts in proportion to its depth. Fixed bending therefore fixes the first moment of the charge, not its total.

The wrong answer can be put into (1). Donors down to 4.87 nm and the sheet at 5 nm would give

$$
0.7238\left(\frac{0.01\times4.87^2}{2}+0.1\times5\right)\mathrm V
\approx0.45\ \mathrm V,
$$

well short of the required 0.8 V. The layer must be wider.

Holding $V$ fixed is itself a condition. In equilibrium, $eV$ is the barrier height at the metal minus the height of the interior band edge above the Fermi level. It stays fixed if the added charge changes neither the barrier height set at the interface nor the interior doping, and if no voltage is applied.

## The right solution

Assume that charge is uniform in the plane, that donors and sheet remain ionized, and that electrons are absent for $x<W$ but cancel the donors for $x>W$. Assume also that the sheet lies inside the layer, $d<W$; this will be checked. Then

$$
\rho(x)=N+S\,\delta(x-d),\qquad 0<x<W.
$$

The profile follows by integrating inward from the neutral edge, where $\psi(W)=\psi'(W)=0$. To the right of the sheet,

$$
\psi'(x)=-\frac{eN}{\varepsilon}(W-x),\qquad
\psi(x)=\frac{eN}{2\varepsilon}(W-x)^2,\qquad d<x<W. \tag{2}
$$

Integrating Poisson's equation across the sheet gives $\psi'(d^+)-\psi'(d^-)=eS/\varepsilon$. The slope on the contact side is therefore more negative by $eS/\varepsilon$, while $\psi$ is continuous:

$$
\psi(x)=\frac{eN}{2\varepsilon}(W-x)^2+\frac{eS}{\varepsilon}(d-x),
\qquad 0<x<d. \tag{3}
$$

At the contact,

$$
V=\frac{e}{\varepsilon}\left(\frac{NW^2}{2}+Sd\right), \tag{4}
$$

in agreement with (1). Subtract the sheet term and multiply by $2\varepsilon/(eN)$:

$$
W^2=\frac{2\varepsilon V}{eN}-\frac{2Sd}{N}
=W_0^2-\frac{2Sd}{N}. \tag{5}
$$

With the numbers,

$$
W^2=221.05-\frac{2\times0.1\times5}{0.01}
=221.05-100.00=121.05\ \mathrm{nm^2},
$$

$$
W=11.0\ \mathrm{nm}.
$$

The sheet shrinks the layer from 14.9 nm to 11.0 nm. Since $11.0>5$, the assumption $d<W$ holds. The sheet carries $0.7238\times0.1\times5=0.362$ V of the bending and the donors carry the remaining 0.438 V.

## Where the balancing charge goes

Equation (5) also shows how much of the tempting argument survives. Factor the difference of squares:

$$
(W_0-W)(W_0+W)=\frac{2Sd}{N}
\quad\Longrightarrow\quad
N(W_0-W)=S\,\frac{2d}{W_0+W}.
$$

The left side is the number of donors per area that electrons have neutralized again. Here the fraction is $10/25.87=0.39$. Electrons returning at the layer's edge balance 39% of the sheet charge, and extra negative charge on the metal balances the other 61%. The tempting solution assigned all of it to the returning electrons.

The magnitude of the contact field follows from the slope of (3):

$$
F=\frac{e}{\varepsilon}(NW+S)
=0.7238\,(0.110+0.100)\ \mathrm{V/nm}
=1.52\ \mathrm{MV/cm}.
$$

Without the sheet it is $eNW_0/\varepsilon=1.08$ MV/cm. The field rises although the layer shrinks, because $2d/(W_0+W)<1$ whenever the sheet lies inside both layers.

## Moving or overfilling the sheet

A sheet at the contact has no effect on the width, since $d=0$ in (5). As a fixed $S$ moves inward, the layer shrinks until its edge meets the sheet. Setting $W=d$ gives

$$
d^2+\frac{2S}{N}d-W_0^2=0,
$$

$$
d=-\frac SN+\sqrt{\left(\frac SN\right)^2+W_0^2}
=-10+\sqrt{321.05}=7.9\ \mathrm{nm}.
$$

Beyond this depth, (5) no longer applies. In the ideal depletion picture, electrons then collect at the sheet and neutralize part of it, while the edge stays at $W=d$. The width consequently grows again with $d$, until it reaches $W_0$ and the sheet is fully screened. For this value of $S$, the edge comes no closer to the contact than 7.9 nm in this picture. Once electrons collect at the sheet, the position of the edge no longer measures the net number of missing electrons.

At fixed depth, the same condition $W>d$ limits the charge:

$$
S<\frac{N(W_0^2-d^2)}{2d}
=\frac{0.01(221.05-25)}{10}\ \mathrm{nm^{-2}}
=1.96\times10^{13}\ \mathrm{cm^{-2}}.
$$

A numerical solution of Poisson's equation with mobile electrons, treated as a dilute gas at 300 K, illustrates the failure. For $3\times10^{13}\ \mathrm{cm^{-2}}$ at 5 nm, the electron density at the sheet is about ten times $N$, so the sheet is no longer in a depleted region. A gas this dense is no longer dilute: Fermi statistics with an effective mass of 0.3 electron masses lower the figure to about four times $N$. Quantum spreading of the electrons in the narrow well at the sheet lowers it further, to about 2.4 times $N$ at the sheet, with a peak of about 3 times $N$ some 0.7 nm deeper. The conclusion is the same.

The sheet need not be thin. By (1), a layer with the same total charge and mean depth has the same effect on the width, as long as it lies inside the depleted region. In the same dilute-gas calculation with $S=10^{13}\ \mathrm{cm^{-2}}$, spreading the charge evenly from 4 to 6 nm leaves the width at 10.67 nm.

## The edge at finite temperature

That width is below 11.0 nm because the electron density does not drop abruptly. Define an effective width by counting missing electrons, with $n$ the electron density:

$$
W_{\rm eff}=\int_0^\infty\left(1-\frac nN\right)dx .
$$

Let the electrons be in local equilibrium. Their chemical potential measured from the band edge falls by $e\,d\psi$ when the band rises, so their pressure $p$ obeys $dp=-en\,d\psi$. Beyond the sheet, multiply $\psi''=(e/\varepsilon)(N-n)$ by $\psi'$:

$$
\frac{d}{dx}\frac{\psi'^2}{2}
=\frac e\varepsilon\frac{d}{dx}\left(N\psi+\frac pe\right).
$$

Integrate between $d^+$ and the interior, where $\psi=\psi'=0$ and $p=P$. If electrons are scarce at the sheet, $p(d)\approx0$ and

$$
\frac{\psi'(d^+)^2}{2}=\frac e\varepsilon\left[N\psi(d)-\frac Pe\right].
$$

Write $u=W_{\rm eff}-d$. Neglecting electrons at $x<d$, $u$ counts the missing electrons beyond the sheet, and one integration of Poisson's equation gives $|\psi'(d^+)|=eNu/\varepsilon$. Insert this and solve for the bending at the sheet:

$$
\psi(d)=\frac{eNu^2}{2\varepsilon}+\frac{P}{eN}.
$$

Between the sheet and the contact, the bending grows by $(e/\varepsilon)(Nud+Nd^2/2+Sd)$. Adding the two parts and using $u^2+2ud+d^2=W_{\rm eff}^2$,

$$
V=\frac e\varepsilon\left(\frac{NW_{\rm eff}^2}{2}+Sd\right)+\frac{P}{eN},
\qquad
W_{\rm eff}^2=W^2-\frac{2\varepsilon P}{e^2N^2}. \tag{6}
$$

For a dilute gas $P=NkT$, and the correction is $2\lambda^2$, where $\lambda=\sqrt{\varepsilon kT/(e^2N)}=1.89$ nm at 300 K. This gives $\sqrt{121.05-7.14}=10.67$ nm, as found numerically. At 30 K the numerical dilute-gas width is 10.97 nm, close to the sharp-edge value.

At this doping the gas is not dilute if the effective mass is 0.3 electron masses, a rough input. The interior Fermi level then lies 0.044 eV above the band edge at 300 K, and $P=1.41\,NkT$. Equation (6) gives 10.5 nm. The full Poisson solution with Fermi statistics gives 14.5 nm without the sheet and 10.5 nm with it. At 358 K and the same bending, the latter changes by less than 0.1 nm. If the barrier height is held fixed instead, the shift of the interior Fermi level also lowers the bending slightly, and the width falls by about 0.12 nm.

## What the narrowing does to tunnelling

An electron at the interior band edge meets a semiclassical barrier exponent

$$
B=\frac{2}{\hbar}\int_0^W\sqrt{2m\,e\psi(x)}\,dx,
$$

with transmission about $e^{-B}$. For the mass above and the sharp-edge profile, the sheet reduces $B$ from 37.3 to 24.4. The softer edge of the Fermi-gas profile raises these values to about 44 and 31. Thermally excited electrons meet a thinner barrier, so the ratio of these two transmissions is not the current ratio. Weighting the transmission at each energy by the thermal supply of electrons, and setting it to one above the barrier, gives a gain of about 170 in one-way emission towards the metal at 300 K. The energy of strongest emission falls from 0.43 to 0.13 eV above the interior band edge.

This gain holds the bending fixed, uses the sharp-edge profile and omits the image force. With the Fermi-gas profile it is about 140. In a uniform field, the image force lowers the barrier top by $\sqrt{eF/(4\pi\varepsilon_i)}$ in volts, where $\varepsilon_i$ is the permittivity that responds to the moving electron. With the static value, the lowering is 0.08 eV without the sheet and 0.09 eV with it. With a rough optical relative permittivity of 4.5, it is 0.19 and 0.22 eV. Including the image force with the optical value in the Fermi-gas profile reduces the semiclassical gain to about 100. The gain is therefore a measure of sensitivity, not a predicted device current ratio.

## Beside a real oxide memory

The parameters are roughly those of a donor-rich hafnium or tantalum oxide in a resistive memory, where oxygen vacancies can act as donors. The contact field is 0.38 of a rough breakdown field of 4 MV/cm. The most delicate assumption is that the added charge stays positive. With the Fermi-gas profile of a fully ionized sheet, an electron level at the sheet lies above the Fermi level only if it is less than about 0.10 eV below the band edge. This is not a sharp threshold. At 300 K shallower levels are already partly filled, and deeper levels, which vacancies in such oxides may have, fill only gradually, because each captured electron removes positive charge and so raises the band edge at the sheet. For single-electron levels with twofold spin degeneracy at 300 K, about nine tenths of the sheet stays ionized if the level is 0.05 eV deep, about three quarters if it is 0.1 eV deep, about half if it is 0.2 eV deep, and almost none if it is 0.4 eV deep. If filling neutralized the whole sheet while the background donors stayed ionized, the sharp-edge width would return to 14.9 nm. The background donors raise the same doubt. They can stay ionized with the interior Fermi level above the band edge only if they are shallow enough to merge with the band. If they were deep vacancies, the interior would hold far fewer free electrons and the Fermi-gas figures above would not apply.

Real charges are also discrete. In a square patch of side $W$, the sheet contains on average only 12 charges. For independent random positions, the variance of the charge moment per area is $(Sd^2+NW^3/3)/W^2$. A moment excess $\delta M$ must be offset by $NW\,\delta W=-\delta M$, so the spread of the local width is

$$
\frac{1}{NW}\sqrt{\frac{Sd^2+NW^3/3}{W^2}}
=\frac{1}{0.110}\sqrt{\frac{2.5+4.4}{121}}\ \mathrm{nm}
\approx2.2\ \mathrm{nm}.
$$

Random sampling of the charges gives 2.1 to 2.3 nm, depending on whether the edge is placed at the charge that completes the required moment or at the one before it. Both figures treat the patch as an independent planar device, and a larger patch would show a smaller spread. The electron edge is also blurred by quantum mechanics: the thermal length $\hbar/\sqrt{2mkT}$ is 2.2 nm at 300 K, comparable with the screening length, so the classical shape of the electron tail should not be trusted in detail. The 11 nm is thus an average width in a planar depletion model, not a sharp boundary at every point of a real contact.

## Table of computed values

```
Donor density: 1.0e+19 cm^-3
Sheet density: 1.0e+13 cm^-2
Sheet depth: 5.0 nm
Total bending: 0.80 V
Relative permittivity: 25.0
e/eps: 0.7238 V nm
W0 squared: 221.05 nm^2
Sheet term 2Sd/N: 100.00 nm^2
W squared: 121.05 nm^2
Width without sheet W0: 14.87 nm
Width with sheet W: 11.00 nm
Bending carried by donors: 0.4381 V
Bending carried by sheet: 0.3619 V
Bending left at sheet depth: 0.1304 V
Limiting sheet density: 1.96e+13 cm^-2
n/N at sheet for 3e13 cm^-2, 300 K: 10.40
Contact field without sheet: 1.076 MV/cm
Contact field with sheet: 1.520 MV/cm
Poisson width with sheet, 30 K dilute gas: 10.97 nm
Debye length, 300 K: 1.89 nm
Poisson width, 300 K dilute gas: 10.67 nm
Same, sheet spread over 2 nm: 10.67 nm
Effective mass, rough input: 0.30 electron masses
Fermi level above interior band edge, 300 K: 0.0444 eV
Pressure ratio P/(N kT), 300 K: 1.411
Poisson width without sheet, 300 K Fermi gas: 14.52 nm
Poisson width with sheet, 300 K Fermi gas: 10.54 nm
Poisson width with sheet, 358 K Fermi gas: 10.48 nm
Width shift, mesh 0.04 to 0.02 nm: 3.6e-06 nm
Deepest sheet level above Fermi level: 0.103 eV below band edge
Image lowering without sheet, static: 0.079 eV
Image lowering with sheet, static: 0.094 eV
Optical permittivity, rough input: 4.5
Image lowering without sheet, optical: 0.186 eV
Image lowering with sheet, optical: 0.221 eV
Breakdown field, rough input: 4.0 MV/cm
Contact field / breakdown field: 0.38
Tunnelling energy E00: 0.0214 eV; kT at 300 K: 0.0259 eV
Band-edge barrier exponent without sheet: 37.32
Band-edge barrier exponent with sheet: 24.43
Energy of peak emission without sheet: 0.430 eV
Energy of peak emission with sheet: 0.130 eV
One-way emission gain, no image force: 166.83
Thermal quantum length: 2.22 nm
Mean sheet charges in patch of side W: 12.1
Local width spread, linear estimate: 2.18 nm
Local width spread, random sampling: 2.26 nm
```
